# Hot-electron noise in a long wire cooled by phonons

## Problem

A metal wire of length \(L\), cross-section \(A\) and conductivity \(\sigma\) joins two large cold contacts and carries a steady current \(I\) at fixed voltage \(V\). Its electrons scatter elastically from defects and lose the power \(\Sigma(T^5-T_{\rm ph}^5)\) per unit volume to phonons, where \(T\) is the electron temperature and \(T_{\rm ph}\) the phonon temperature. The phonons stay cold, and \(\sigma\) does not depend on temperature. The Fano factor is

\[
F=\frac{S_I}{2eI},
\]

where \(S_I\) is the one-sided, low-frequency spectral density of the current noise, flicker noise excluded, and \(e>0\) is the elementary charge.

How does \(F\) depend on \(V\) at fixed \(L\), and on \(L\) at fixed \(V\), when the wire is long? What does "long" mean? Evaluate \(F\) for a serpentine line 100 nm wide, 100 nm thick and 10 mm long, at 10 mV and a base temperature \(T_0=0.05\) K, with resistivity 1 µΩ cm and \(\Sigma=2\times10^9\) W m⁻³ K⁻⁵.

## A tempting solution

Electrons forget their energy over some inelastic length \(\ell\). Cut the wire into \(N=L/\ell\) segments of resistance \(R_1\). Within one segment hardly any energy is lost, so each should be as noisy as a short wire, with a fixed Fano factor \(F_1\) of order one. A segment then has voltage noise \(2eIF_1R_1^2\). Independent voltage noises in series add, and division by the square of the total resistance gives

\[
S_I=\frac{N\,2eIF_1R_1^2}{(NR_1)^2}=\frac{2eIF_1}{N},
\qquad F=F_1\frac{\ell}{L}.
\]

To find \(\ell\), linearize the heat flow about \(T_0\). The thermal conductivity is \(\sigma\mathcal L T\), with \(\mathcal L\) the Lorenz number, and a small excess \(\delta T\) obeys \(\sigma\mathcal L T_0\,\delta T''=5\Sigma T_0^4\,\delta T\). Hence

\[
\ell^2(T_0)=\frac{\sigma\mathcal L}{5\Sigma T_0^3}.
\]

This contains neither \(V\) nor \(L\), so the conclusion is \(F\propto V^0L^{-1}\).

## Where it fails

The addition of segments is sound. The fault is that \(\ell\) was evaluated at the base temperature. The field in the example is \(E=V/L=1\) V/m, so Joule heating supplies \(\sigma E^2=10^8\) W/m³. Electrons near 0.05 K can emit at most \(\Sigma T_0^5\approx 6\times10^2\) W/m³. They must heat up until emission matches the supply, and \(\ell\propto T^{-3/2}\) shrinks as they do.

If the supply is balanced by \(\Sigma T^5\), then \(T\propto(V/L)^{2/5}\) and \(\ell\propto(L/V)^{3/5}\). The segment count now gives \(F\propto\ell/L\propto V^{-3/5}L^{-2/5}\). This repairs the exponents but leaves the prefactor open, because \(\ell\) is defined only up to a numerical factor and a segment lies between hot neighbours, not between cold contacts like a short wire. A derivation from the noise sources supplies it.

## Noise of a piece of wire

Take isotropic elastic scattering with mean free time \(\tau\), speed \(v\), and density of states \(\nu\) per volume and energy, both spins included. Let \(f\) be the occupation. Electrons leave occupied states for empty ones of the same energy at the rate \(\nu f(1-f)/\tau\) per volume and energy; the small anisotropy of \(f\) is dropped.

A scattering from velocity \(\mathbf v\) to \(\mathbf v'\) changes the expected further displacement along the wire by \((v_x'-v_x)\tau\). In a piece of length \(\delta x\) it therefore sends a charge \(q=e(v_x'-v_x)\tau/\delta x\) through the circuit, up to a sign that drops out of \(q^2\). Independent pulses of charge \(q\) at rate \(\Gamma\) have one-sided low-frequency noise \(2\Gamma q^2\). Since the two directions are independent,

\[
\langle(v_x'-v_x)^2\rangle=\frac{v^2}{3}+\frac{v^2}{3}=\frac{2v^2}{3}.
\]

The noise source of the piece is then

\[
S_{\rm piece}=2\,(A\,\delta x)\int d\varepsilon\,\frac{\nu f(1-f)}{\tau}\,
\frac{e^2\tau^2}{\delta x^2}\,\frac{2v^2}{3}
=4g\int f(1-f)\,d\varepsilon .
\]

Here \(D=v^2\tau/3\), \(\sigma=e^2\nu D\), and \(g=\sigma A/\delta x\) is the conductance of the piece.

If collisions among electrons are frequent, \(f\) is a Fermi function at a local temperature \(T\). Then \(f(1-f)=-kT\,\partial f/\partial\varepsilon\), the integral equals \(kT\), and the source is the Johnson-Nyquist noise \(4kTg\).

## Noise of the whole wire

Divide the wire into \(n\) equal pieces, so that \(g=nG\), with \(G\) the conductance of the wire. At low frequency the same current fluctuation \(\delta I\) passes through every piece. It is the sum of the local source \(j_i\) and the response to the local voltage fluctuation \(\delta u_i\):

\[
\delta I=j_i+g\,\delta u_i .
\]

Sum over \(i\). The total voltage is fixed, so \(\sum_i\delta u_i=0\) and \(\delta I=\frac1n\sum_i j_i\). Temperature fluctuations add nothing, since \(\sigma\) does not depend on \(T\). For independent sources,

\[
S_I=\frac1{n^2}\sum_i4k\,nG\,T_i=4kG\bar T,
\qquad
F=\frac{4kG\bar T}{2eGV}=\frac{2k\bar T}{eV},
\]

where \(\bar T\) is the temperature averaged over the length. The noise problem has become a heat problem.

## Heat balance

Let \(\xi\) be the energy measured from the local electrochemical potential. A temperature gradient drives the heat current \(-\nu D\int\xi\,(\partial f/\partial T)\,T'\,d\xi\), and \(\partial f/\partial T=-(\xi/T)\,\partial f/\partial\xi\). Since \(\int\xi^2(-\partial f/\partial\xi)\,d\xi=\pi^2k^2T^2/3\), the thermal conductivity is

\[
\kappa=\nu D\,\frac{\pi^2k^2T}{3}=\sigma\mathcal L T,
\qquad \mathcal L=\frac{\pi^2}{3}\left(\frac ke\right)^2 .
\]

The divergence of the heat current \(-\kappa T'=-\tfrac12\sigma\mathcal L(T^2)'\) equals heating minus cooling. With the phonon term dropped,

\[
\frac{\sigma\mathcal L}{2}\frac{d^2T^2}{dx^2}
=-\sigma\frac{V^2}{L^2}+\Sigma T^5 .
\]

Set \(x=Ly\) and \(T=(eV/k)\,t\). The left side becomes \(\sigma(V^2/L^2)(\pi^2/6)(t^2)''\). Division by \(\sigma V^2/L^2\) leaves

\[
\frac{\pi^2}{6}(t^2)''=-1+\Lambda t^5,
\qquad
\Lambda=\frac{\Sigma e^5}{\sigma k^5}\,V^3L^2,
\qquad
F=2\int_0^1t\,dy .
\]

For cold contacts \(t=0\) at both ends. Within this model \(F\) therefore depends on \(V\) and \(L\) through \(V^3L^2\) alone, whether or not the wire is long.

## The long wire

For large \(\Lambda\), conduction to the contacts matters near the ends alone. In the interior the derivative vanishes and \(t=\Lambda^{-1/5}\). In ordinary units the interior temperature is

\[
T_*=\left(\frac{\sigma V^2}{\Sigma L^2}\right)^{1/5},
\]

and the leading Fano factor is

\[
\boxed{F_\infty=2\Lambda^{-1/5}
=\frac{2k}{eV}\left(\frac{\sigma V^2}{\Sigma L^2}\right)^{1/5}
\propto V^{-3/5}L^{-2/5}}
\]

The power of \(V\) is \(2/5-1\): a higher voltage heats the electrons, but the shot noise \(2eI\) used for comparison grows faster. The length exponent refers to fixed voltage. At fixed field \(T_*\) is constant and \(F_\infty\propto1/L\), so at fixed field the tempting length dependence is right.

## What "long" means

Let \(u=(T/T_*)^2\), and measure distance from one contact as \(s=x/\lambda\), with \(\lambda=T_*\sqrt{\mathcal L/2}\,/E\). The heat equation becomes \(u''=u^{5/2}-1\). Multiply by \(u'\) and integrate, fixing the constant by \(u\to1\), \(u'\to0\) in the interior:

\[
\tfrac12u'^2=\tfrac27u^{7/2}-u+\tfrac57 .
\]

With \(\theta=\sqrt u=T/T_*\), the right side is \((2\theta^7-7\theta^2+5)/7=(1-\theta)^2P(\theta)/7\), where

\[
P=5+10\theta+8\theta^2+6\theta^3+4\theta^4+2\theta^5 .
\]

Thus \(u'=(1-\theta)\sqrt{2P/7}\). Because \(du=2\theta\,d\theta\), the temperature deficit at one end, in units of \(T_*\lambda\), is

\[
c=\int_0^\infty(1-\theta)\,ds
=\int_0^1\frac{(1-\theta)\,2\theta\,d\theta}{u'}
=\int_0^12\theta\sqrt{\frac{7}{2P}}\,d\theta=0.451,
\]

the last integral being done by numerical quadrature. Two ends give \(\bar T=T_*(1-2c\lambda/L)\). The healing length is itself fixed by the Fano factor:

\[
\frac{\lambda}{L}=\frac{T_*}{V}\sqrt{\frac{\mathcal L}{2}}
=\frac{\pi}{\sqrt6}\frac{kT_*}{eV}=\frac{\pi F_\infty}{2\sqrt6}.
\]

Hence

\[
F\simeq F_\infty(1-aF_\infty),\qquad a=\frac{\pi c}{\sqrt6}=0.579 .
\]

Near \(u=1\) the deviation decays as \(e^{-\sqrt{5/2}\,s}\), so the overlap of the two end layers is exponentially small in \(L/\lambda\). A wire is long when \(F_\infty\ll1\). The power law also needs \((T_{\rm ph}/T_*)^5\ll1\), and this bounds the length from above, because \(T_*\) falls as \(L\) grows at fixed \(V\). With phonons at \(T_0\) the interior temperature is \((T_*^5+T_0^5)^{1/5}\). At 1 mV and 1 m, \(T_*=0.035\) K lies below \(T_0\), and \(F\approx0.0089\) is close to the thermal value \(2kT_0/(eV)\) and nearly independent of \(L\), although \(F_\infty=0.0060\).

In the opposite limit, \(\Lambda\to0\), the equation \((\pi^2/6)(t^2)''=-1\) has the solution \(t^2=(3/\pi^2)\,y(1-y)\). Then

\[
F=\frac{2\sqrt3}{\pi}\int_0^1\sqrt{y(1-y)}\,dy
=\frac{2\sqrt3}{\pi}\cdot\frac{\pi}{8}=\frac{\sqrt3}{4}\approx0.433 .
\]

The crossover appears when the heat equation is solved numerically, by collocation, at a fixed 1 mV with the material constants of the example and the phonons held cold:

| \(L\) (mm) | \(F\), heat equation | \(F_\infty\) | \(F_\infty(1-aF_\infty)\) |
|---|---|---|---|
| 0.01 | 0.382 | 0.597 | 0.391 |
| 0.1 | 0.2051 | 0.2378 | 0.2051 |
| 1 | 0.0895 | 0.0947 | 0.0895 |
| 10 | 0.0369 | 0.0377 | 0.0369 |

At 0.01 mm the power law exceeds even the short-wire limit and has lost its meaning. The table and the limit \(\sqrt3/4\) belong to the model with a local Fermi function and cold phonons, not to short copper lines. An electron crosses 0.01 mm in \(L^2/D\approx4\) ns, too fast to thermalize at the collision rate estimated below. Without energy exchange \(f\) is a double step with \(\int f(1-f)\,d\varepsilon=eV\,y(1-y)\), so \(F=2\int_0^1y(1-y)\,dy=1/3\). The kinetic equation in position and energy, with that collision rate and cold phonons, gives \(F\approx0.33\) at 0.01 mm and 0.21 at 0.1 mm. In these two rows \(T_*\) is 3.5 K and 1.4 K, so the phonons of the real line would not stay cold either. The approach to the exponents is slow: at 1 mV and 1 mm the local logarithmic slopes of the numerical solution are −0.565 in \(V\) and −0.377 in \(L\).

## If electrons do not thermalize among themselves

At low temperature, collisions among electrons may be too rare to produce a Fermi function. Consider the extreme case without them. In the interior, \(f\) depends on position through \(\xi\) alone, and the electrochemical potential has slope of magnitude \(eE\). Diffusion in space therefore acts as diffusion in energy:

\[
\begin{aligned}
0={}&D(eE)^2f''(\xi)+K\int_0^\infty d\omega\,\omega^2\\
&\times\bigl\{f(\xi+\omega)[1-f(\xi)]-f(\xi)[1-f(\xi-\omega)]\bigr\}.
\end{aligned}
\]

Here \(\omega\) is the phonon energy, and cold phonons permit emission alone. The weight \(K\omega^2\) belongs to the \(T^5\) law. For a Fermi function \(\int f(\xi+\omega)[1-f(\xi)]\,d\xi=\omega/(e^{\omega/kT}-1)\), so the emitted power is

\[
\nu K\int_0^\infty\frac{\omega^4\,d\omega}{e^{\omega/kT}-1}
=24\,\zeta(5)\,\nu K(kT)^5=\Sigma T^5 .
\]

Now write \(\xi=\varepsilon_0z\). The first term scales as \(D(eE)^2/\varepsilon_0^2\) and the second as \(K\varepsilon_0^3\). The choice \(\varepsilon_0^5=D(eE)^2/K\) removes every parameter. Thus \(\int f(1-f)\,d\xi\propto E^{2/5}\), and both exponents survive.

The prefactor does change. A solution on an energy grid by Newton iteration gives \(\int f(1-f)\,d\xi=1.11\,kT_*\), so \(F\) is 11% larger than with frequent electron collisions. At intermediate collision rates this scaling argument does not apply, because those collisions bring in another energy scale.

## The numbers

The balance \(\Sigma T_*^5=\sigma E^2\) reads

\[
T_*^5=\frac{10^8}{2\times10^9}\ {\rm K^5}=0.05\ {\rm K^5},
\qquad T_*=0.549\ {\rm K}.
\]

This corresponds to \(kT_*/e=0.0473\) mV, and therefore, for electrons that thermalize among themselves,

\[
F_\infty=\frac{2\times0.0473}{10}=0.0095 .
\]

The healing length is 61 µm, or 0.6% of the line, and the end correction is −0.5%. The base temperature enters the interior balance through \((T_0/T_*)^5\approx6\times10^{-6}\), which is negligible.

The resistance is 10 kΩ and the current 1 µA. The current noise \(2eIF\) is \(3.0\times10^{-27}\) A²/Hz, or 55 fA/√Hz. Multiplied by the resistance, this is 0.55 nV/√Hz.

The tempting solution can now be judged. At \(T_*\) the linearized length is \(\ell=38\) µm. At 0.05 K it would be larger by \((0.549/0.05)^{3/2}\approx36\), about 1.4 mm, and with \(F_1=\sqrt3/4\) the estimate is \(F\approx0.06\), some six times too large. With \(\ell\) taken at \(T_*\), the segment count gives \(0.433\times0.0038\approx0.0017\), nearly six times too small. Its exponents are right, but not its prefactor.

## The real line

The parameters are rough values in the regime of clean copper interconnect lines in a dilution refrigerator. The current density, 0.01 MA/cm², is far below the order of 1 MA/cm² used in chip wiring.

The assumption of cold phonons needs a check. Let heat leave through all four sides of width \(w\) into the dielectric, with interface flux \(B(T_{\rm ph}^4-T_0^4)\) and a rough \(B=100\) W m⁻² K⁻⁴. The flux is \(\sigma E^2w/4=2.5\) W/m², so

\[
T_{\rm ph}=\left(\frac{2.5}{100}+T_0^4\right)^{1/4}{\rm K}=0.40\ {\rm K}.
\]

The electrons then settle at \((T_*^5+T_{\rm ph}^5)^{1/5}=0.570\) K, and \(F\) rises by 3.7%. The interior exponents shift to −0.583 for \(V\) and −0.417 for \(L\). These digits follow the rough \(B\): for \(B=50\) and 200 W m⁻² K⁻⁴ the rise is 8% and 1.6%, and the exponent of \(V\) is −0.568 and −0.592. They also assume a local Fermi function and a dielectric that stays at \(T_0\). In a tightly wound serpentine the heat of all turns must leave through the substrate surface, where the flux cannot exceed black-body phonon radiation, about \(200\,T^4\) W m⁻² for silicon with \(T\) in kelvin. By this rough bound a pitch of 200 nm keeps the dielectric near 0.4 K or above and makes the rise about 8%; at a pitch of 1 µm it is about 4.5%.

With \(T_0\) neglected, \(T_{\rm ph}^4=\Sigma wT_*^5/(4B)\). Cold phonons thus require \(T_*\ll4B/(\Sigma w)=2\) K for this line. Far above that, \(T\approx T_{\rm ph}\propto E^{1/2}\), and the law becomes \(F\propto V^{-1/2}L^{-1/2}\), as long as the interface law holds.

The local Fermi function needs a check too. In a narrow diffusive wire, collisions among electrons exchange an energy \(\omega\) with the weight \(\kappa_{ee}|\omega|^{-3/2}\), where the standard estimate is \(\kappa_{ee}=[\pi\sqrt{D/2}\,\hbar^{3/2}\nu A]^{-1}\). A rough electronic heat capacity of \(100\,T\) J m⁻³ K⁻² fixes \(\nu\) and \(D\approx240\) cm²/s, and gives \(\kappa_{ee}\approx0.02\) ns⁻¹ meV\(^{-1/2}\). The time to exchange an energy \(kT_*\) is then of order 100 to 200 ns, comparable to the phonon cooling time, which is 60 ns for a small excess temperature and 150 ns when taken as stored heat over emitted power. The line lies between the two limits treated above. With this term added to the kinetic equation, \(\int f(1-f)\,d\xi=1.08\,kT_*\), or 1.06 to 1.09 if \(\kappa_{ee}\) is uncertain by a factor of two. For cold phonons this means \(F\approx0.010\) and about 57 fA/√Hz. With the phonons at 0.40 K as well, the integral is \(1.11\,kT_*\), which gives \(F\approx0.0105\) and about 58 fA/√Hz.

The cooling law is also an idealization here. The emitted power spectrum \(\omega^4/(e^{\omega/kT}-1)\) peaks at \(3.9\,kT\). For a rough average sound speed of 3 km/s this means a wavelength of 67 nm, and for the longitudinal speed of copper, about 4.76 km/s, it means 106 nm. Both are comparable to the 100 nm width, so treating the phonons as three-dimensional is marginal. The \(T^5\) law also assumes a phonon wave number well above the inverse mean free path; with a mean free path of 45 to 65 nm, depending on the density of states and Fermi speed adopted, the product at the peak is only about 3 to 6. If the cooling power follows \(T^p\) instead, the same balance gives \(T_*\propto(V/L)^{2/p}\) and \(F_\infty\propto V^{2/p-1}L^{-2/p}\). The two exponents of \(F_\infty\) sum to −1, so they carry one number. It reveals \(p\) if the wire is long, its phonons are cold, and collisions among electrons are either frequent or negligible. Between those limits the prefactor drifts with the field, because the weight of these collisions relative to phonon emission falls as \(1/E\). For this line, with cold phonons, the exponents become about −0.58 and −0.42, which would be read as \(p\approx4.8\) instead of 5; with the phonons heated as estimated above they become about −0.57 and −0.43, or \(p\approx4.6\). "Long" must also be taken strictly: the slopes −0.565 and −0.377 found at \(F_\infty\approx0.09\) would give \(p\approx4.6\) from \(V\) and 5.3 from \(L\), and only near \(F_\infty\approx0.01\) do both come within 1% of 5.

At room temperature the result does not apply. Electrons and phonons then share the temperature of the chip, \(kT/e\approx26\) mV, and the same 10 mV gives \(F=2kT/(eV)\approx5\). That is ordinary thermal noise, larger than the shot noise \(2eI\), and it falls as \(1/V\), independent of \(L\), as long as the electrons stay at the chip temperature.

Numerical values quoted here were computed with a short program.
